How a 0.05 eV Activation-Energy Error Changes an Extrapolated Oxide Lifetime

A silicon dioxide capacitor population lasts 20 h at 250 °C. With an activation energy of 0.70 eV, the Arrhenius law predicts 23.2 years at 55 °C. Raise the energy by 0.05 eV, a change of 7 %, and the prediction becomes 44.8 years; lower it by the same amount, and it becomes 12.0 years. Why does a 7 % error change the answer by a factor of nearly two, and why are the two shifts so unequal in years?

**1. The lifetime law and its anchor**

Let p be the fraction of sites in an oxide that have become defects. Suppose that unconverted sites convert at a constant rate r:

dp/dt = r(1 − p), p(0) = 0.

Separating variables gives −ln(1 − p) = rt. If failure occurs at a threshold p_c, the failure time is

t = −ln(1 − p_c)/r.

For one thermally activated process with a constant prefactor ν, r = ν exp(−E/kT). Here T is in kelvin, k is Boltzmann's constant and E is the activation energy. Hence

t(T) = C exp(E/kT), C = −ln(1 − p_c)/ν.

The threshold enters C but not the exponent. For a population, t is the time at which a fixed fraction has failed, here 63.2 %. The same law holds for this time if all failure times vary with temperature through the same factor exp(E/kT). The oxide field is the same at both temperatures.

Call the stress temperature T_s and the use temperature T_u. Dividing the two lifetimes removes C:

t_u = t_s exp(EL), L = 1/(kT_u) − 1/(kT_s).

Over a common denominator,

L = (T_s − T_u)/(k T_s T_u).

This is the lever arm of the extrapolation. For the example,

L = 195 K/(8.6173×10⁻⁵ eV/K × 523.15 K × 328.15 K) = 13.18 eV⁻¹.

The acceleration factor is exp(0.70 × 13.181) = exp(9.227) ≈ 10 200, and 20 h becomes 2.03×10⁵ h, or 23.2 years.

Now change E to E ± δ while holding the measured t_s fixed. The new lifetimes are

t_± = t_s exp[(E ± δ)L] = t_u exp(±δL).

With s = δL, the ratio to the nominal prediction is

R_± = t_±/t_u = exp(±s).

For δ = 0.05 eV, s = 0.6591, so R₊ = 1.93 and R₋ = 0.517 = 1/1.93. The error is a factor of about 1.9 in either direction. Neither E nor t_s appears in this factor. The relevant measure is δ multiplied by L, not the relative error δ/E.

**2. Small energy errors: leading order and first correction**

For s ≪ 1, expand the exponential:

R_± = 1 ± s + s²/2 + O(s³).

At leading order, the lifetime error is symmetric in years, ±s t_u. The first correction, s²/2, has the same sign for both directions. It lengthens the upward shift and shortens the downward one, which explains the unequal steps in years.

In the example s is not very small, so the expansion can be judged against the full result:

leading order: R₊ ≈ 1.659, R₋ ≈ 0.341
with first correction: R₊ ≈ 1.876, R₋ ≈ 0.558
full exponential: R₊ = 1.933, R₋ = 0.517

Relative to the full values, leading order is 14 % low for R₊ and 34 % low for R₋. The correction s²/2 = 0.217 reduces these errors to 3 % low and 8 % high. In years, the pessimistic prediction moves from 7.9 at leading order to 12.9 with the correction, against the full value of 12.0.

Taylor's theorem bounds what remains:

exp(s) − (1 + s + s²/2) = (s³/6) exp(θs), 0 < θ < 1.

Since s³/6 = 0.048, the upward remainder lies between 0.048 and 0.092; its value is 0.057. A second measure is the product R₊R₋, which equals one for the exponential. Leading order gives

(1 + s)(1 − s) = 1 − s² = 0.57,

whereas the corrected expressions give

(1 + s²/2)² − s² = 1 + s⁴/4 = 1.05.

The correction therefore restores most of the symmetry in ratio. For s > 1 the leading-order lower lifetime is negative, so a linear error bar has lost its meaning. Working with ln t avoids the difficulty, because ln R_± = ±s without expansion.

The inverse question is how well E must be known for a tolerated factor f. Setting exp(δL) = f gives

δ = ln f/L.

For f = 1.2, δ = 0.182/13.18 = 0.014 eV.

**3. What the error band means statistically**

Suppose that 0.05 eV is the standard deviation of a normal uncertainty in E. Write the uncertain energy as E + δZ, with Z a standard normal variable. The predicted life is then t_u exp(sZ). Its median is t_u, because the exponential increases with Z and the median of Z is zero. Its mean follows by completing the square:

sZ − Z²/2 = s²/2 − (Z − s)²/2.

The shifted Gaussian still integrates to one, so

mean/median = exp(s²/2) = 1 + s²/2 + O(s⁴).

The ratio is 1.24 here. It exceeds one by 0.24, of which the first correction of Section 2 supplies 0.22. The linear term averages to zero.

The interval from 12.0 to 44.8 years has a probability of 68 %; it is not a worst-case range. Two standard deviations correspond to a factor of 3.74, and the lower limit becomes 6.2 years. For a ten-year target, the standardized distance is

ln(10/23.2)/0.6591 = −1.28,

which gives a 10 % chance that the predicted 63.2 % life falls short. This probability describes uncertainty in E. It is not the fraction of devices that fail within ten years.

**4. The factor depends on what is held fixed**

If C were held fixed instead of t_s, the change would be

exp[(E + δ)/(kT_u)]/exp[E/(kT_u)] = exp[δ/(kT_u)] = 5.86.

This calculation also changes the lifetime at 250 °C, contradicting the measurement there. It is the limit T_s → ∞ of the anchored result, since L then tends to 1/(kT_u). In the opposite limit, T_u → T_s, L tends to zero and so does the extrapolation error.

A line fitted to several temperatures has another pivot. Let x = 1/(kT), and let N values of ln t have independent errors ε_i with equal standard deviation σ. Let x̄ be the mean of the x_i and S = Σ(x_i − x̄)². Least squares gives a slope error

Δb = Σ(x_i − x̄)ε_i/S,

with variance σ²S/S² = σ²/S. Setting this equal to δ² relates the scatter to the energy uncertainty. The error of the line at x̄ is Σε_i/N, with variance σ²/N. Its covariance with Δb is σ²Σ(x_i − x̄)/(NS) = 0. The two variances therefore add at the use temperature:

s_fit² = σ²/N + (x_u − x̄)²δ².

For three stress temperatures, 200, 225 and 250 °C, and δ = 0.05 eV, σ is 0.083 and the arm from the centroid is 12.03 eV⁻¹. Then

s_fit = √(0.0829²/3 + 0.6015²) = 0.603,

and the factor is 1.83. The shorter arm outweighs the added error of the mean level. In 200 000 simulated fits with Gaussian errors, the spread at 55 °C agreed with this formula within 1 %. Two conditions apply. First, σ is taken as known; if it is estimated from the residuals of only three points, one degree of freedom remains and the band ±s_fit covers the true value about 50 % of the time, not 68 %. Second, the factor 1.93 assumes an exact t_s and an energy error independent of it. If the slope comes from this same fit and the line is anchored at the measured 250 °C point, the two errors are correlated: the variance is σ² + δ²L² + 2Lδ²(x_s − x̄) = 0.365, with x_s = 1/(kT_s), and the factor is again 1.83.

**5. High barriers: the first correction to the Arrhenius line**

A second expansion concerns the law itself. When E ≫ kT, the exponential dominates the temperature dependence of the rate. Suppose the prefactor is proportional to T, so that r = aT exp(−E/kT) with constant a. Since T = 1/(kx),

ln t = Ex + ln x + constant.

The local slope is the apparent activation energy:

E_app = d(ln t)/dx = E + 1/x = E + kT.

The correction is of relative size kT/E. At 250 °C it is 0.045 eV, so a barrier of 0.70 eV appears as 0.745 eV. This is nearly as large as δ, but most of its effect is absorbed when the measured slope is used in the extrapolation.

To find what remains, compare the tangent at T_s with the curve. The tangent gives a logarithmic gain (E + kT_s)L. The curve gives EL + ln(T_s/T_u). With u = kT_sL = (T_s − T_u)/T_u, we have T_s/T_u = 1 + u, and the difference is

u − ln(1 + u) = u²/2 + O(u³).

It is positive for u > 0, so the tangent overestimates the life. Here u = 195/328.15 = 0.594, and the full difference is 0.128, a factor of 1.14. If the local slope at 250 °C is 0.70 eV, the prediction falls from 23.2 to about 20 years; if 0.70 eV is instead the slope fitted over 200, 225 and 250 °C, the factor is 1.10 and the life about 21 years. The factor 1.93 is unchanged, because the difference does not contain E and an error δ in the measured slope still enters as δL.

**6. The real oxide and the limits of the estimate**

The energy of 0.70 eV is an assumed value for oxide breakdown at one fixed field, not a constant of SiO₂; the 20 h life is a round choice. Together they imply ν ≈ 8 s⁻¹ for p_c = 0.1, far below an atomic attempt frequency of order 10¹³ s⁻¹. The energy is therefore an apparent one, and the defect model of Section 1 illustrates the form of the law rather than an elementary bond-breaking step. The calculation extrapolates temperature alone. Operation at a lower field needs a separate field extrapolation with its own uncertainty. Even a small mismatch matters: if the barrier falls linearly with field through an assumed effective dipole of 7 e·Å, an extra 0.1 MV/cm in use lowers it by 0.007 eV and divides the life by 1.28. A use temperature 5 K higher divides it by 1.45. A true stress temperature 2 K below its nominal value divides it by 1.06 if E is held fixed; if all three fit temperatures of Section 4 are 2 K low, the fitted slope also rises, to 0.706 eV, and the divisor is 1.14.

The assumption of a single mechanism is more delicate. Let a parallel process with energy E₂ = 0.30 eV supply a share w = 1 % of the rate at 250 °C. At 55 °C the total rate, relative to that of the single process, is

(1 − w) + w exp[(E − E₂)L] = 0.99 + 1.95 = 2.94.

The predicted life drops from 23.2 to 7.9 years. Adding the rates assumes that both processes feed the same defect population; for two independent failure modes, each with the Weibull slope β = 2 used below, the rates add as squares, the divisor is 2.2 and the life is 10.5 years. Yet the apparent energy at 250 °C is the share-weighted mean, 0.99 × 0.70 + 0.01 × 0.30 = 0.696 eV, a shift of less than a tenth of δ. In this scenario, a slope measured near 250 °C with an uncertainty of 0.05 eV would not reveal the process that dominates at 55 °C. The factor 1.93 covers an energy error of 0.05 eV within the one-mechanism law, not errors in temperature or field, nor the possibility that this law fails.

The failed fraction also matters for a product. For a Weibull distribution with scale η and slope β,

F = 1 − exp[−(t/η)^β], so t_F = η[−ln(1 − F)]^(1/β).

With an assumed β = 2, going from 63.2 % to 0.1 % failures divides the life by 31.6, leaving about 0.7 years. If the three predictions share the same β at 55 °C, this divisor is common to them and cancels from R_±. A tolerable energy uncertainty therefore does not by itself establish an acceptable product life. The numerical output lists the main results.

Calculated quantities

```
Boltzmann constant: 8.6173e-05 eV/K
stress temperature: 523.15 K
use temperature: 328.15 K
1/kT at stress: 22.182 1/eV
1/kT at use: 35.363 1/eV
lever arm L: 13.181 1/eV
activation energy E: 0.70 eV
energy uncertainty dE: 0.05 eV
exponent dE*L: 0.6591
uncertainty factor: 1.933
its reciprocal: 0.517
linear estimate 1 + dE*L: 1.659
linear estimate 1 - dE*L: 0.341
lifetime at stress (63.2 % failed): 20.0 h
exponent E*L: 9.227
acceleration factor: 10168
predicted life at use: 2.034e+05 h
hours per year: 8766 h
predicted life at use: 23.2 years
life for E - dE: 12.0 years
life for E + dE: 44.8 years
factor if prefactor is held fixed: 5.86
tolerated factor: 1.2
energy precision needed for it: 0.0138 eV
probability inside the band: 68.3 %
two-sigma factor: 3.74
life at two sigma below: 6.2 years
mean life / median life: 1.243
target life: 10 years
energy at which target is just met: 0.636 eV
chance of missing target: 10.1 %
fit temperatures: 200, 225, 250 C
centroid of 1/kT in fit: 23.334 1/eV
lever arm from centroid: 12.029 1/eV
error of ln t per fit point: 0.0829
error of ln t at use from fit: 0.6034
uncertainty factor from fit: 1.828
Neglected effects, life divided by:
  use 5 K hotter: 1.45
  true stress 2 K cooler: 1.061
  apparent E, rate prefactor ~ T: 0.7451 eV
  rate prefactor ~ T, residual: 1.136
  effective dipole: 7.0 e*angstrom
  field excess in use: 0.1 MV/cm
  barrier drop from field: 0.0070 eV
  field excess: 1.28
  parallel mechanism energy: 0.30 eV
  its share of rate at stress: 1.0 %
  apparent E with it at stress: 0.6960 eV
  parallel mechanism: 2.94
  Weibull slope: 2.0
  early failed fraction: 0.1 %
  63.2 % to early fraction: 31.6
```
